# Why Vanishing Air Cracks Spare Permittivity While Insulating Cracks Can Block Conduction: a program that tests the result

```python
# Result under test: a film of solid (permittivity eps_solid) with cracks
# (permittivity eps_gap, volume fraction f) between parallel plates obeys
#   1/<1/eps>  <=  eps_eff  <=  <eps>   for every crack geometry,
# so air cracks of vanishing volume leave eps_eff = eps_solid, whereas cracks of
# zero conductivity can lower or stop conduction at vanishing volume.
# eps_eff = charge * thickness / (eps0 * area * voltage). Lengths are in nm.
# The same solver treats conduction, with conductivity in place of permittivity.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import diags
from scipy.sparse.linalg import spsolve

THICKNESS = 100.0      # nm
EPS_SOLID = 2.7        # rough value for carbon-doped silica
EPS_AIR = 1.0
OPENING = 1.0          # nm, main example
VOLTAGE = 1.0          # V
FREQUENCY = 1e9        # Hz


def solve_film(dx, dz, eps):
    """Finite-volume solution, 1 V on top plate, 0 V below, no side flux.
    Returns eps_eff, cell potentials, charge and the flux misfit
    integral |D - D_uniform|^2 / eps (nan if some cells are insulating)."""
    nz, nx = eps.shape
    with np.errstate(divide="ignore"):
        rz = dz[:, None] / (2 * eps * dx[None, :])
        rx = dx[None, :] / (2 * eps * dz[:, None])
    gz = 1 / (rz[:-1] + rz[1:])
    gx = 1 / (rx[:, :-1] + rx[:, 1:])
    g_top, g_bottom = 1 / rz[0], 1 / rz[-1]
    # the tiny diagonal term fixes the potential of fully isolated pieces
    diagonal = np.full((nz, nx), 1e-12)
    diagonal[:-1] += gz
    diagonal[1:] += gz
    diagonal[:, :-1] += gx
    diagonal[:, 1:] += gx
    diagonal[0] += g_top
    diagonal[-1] += g_bottom
    side = np.zeros((nz, nx))
    side[:, :-1] = gx
    side = side.ravel()[:-1]
    matrix = diags([diagonal.ravel(), -side, -side, -gz.ravel(), -gz.ravel()],
                   [0, 1, -1, nx, -nx], format="csc")
    source = np.zeros(nz * nx)
    source[:nx] = g_top
    phi = spsolve(matrix, source).reshape(nz, nx)
    charge = float(g_top @ (1 - phi[0]))
    misfit = float("nan")
    if eps.min() > 0:
        uniform = charge / dx.sum() * dx
        misfit = (np.sum((g_top * (1 - phi[0]) - uniform) ** 2 / g_top)
                  + np.sum((gz * (phi[:-1] - phi[1:]) - uniform) ** 2 / gz)
                  + np.sum((g_bottom * phi[-1] - uniform) ** 2 / g_bottom)
                  + np.sum(gx * (phi[:, :-1] - phi[:, 1:]) ** 2))
    return charge * dz.sum() / dx.sum(), phi, charge, misfit


def harmonic(f, eps_gap, eps_solid):
    return eps_solid / (1 + f * (eps_solid / eps_gap - 1))


def spanning_film(opening, eps_gap, eps_solid):
    """Flat gap across the whole film, parallel to the plates."""
    rows = np.full(20, (THICKNESS - opening) / 40)
    dz = np.concatenate([rows, np.full(2, opening / 2), rows])
    eps = np.full((42, 2), float(eps_solid))
    eps[20:22] = eps_gap
    return solve_film(np.full(2, 50.0), dz, eps)


PERIOD, HALF_LENGTH = 100.0, 40.0


def slit_film(opening, eps_gap, eps_solid, cells=100):
    """Half a period of a row of slits that cover 80% of the width."""
    step = PERIOD / 2 / cells
    dx = np.full(cells, step)
    rows = np.full(cells, (THICKNESS - opening) / (2 * cells))
    n_gap = max(1, int(round(opening / step)))
    dz = np.concatenate([rows, np.full(n_gap, opening / n_gap), rows])
    eps = np.full((len(dz), cells), float(eps_solid))
    eps[cells:cells + n_gap, :int(round(HALF_LENGTH / step))] = eps_gap
    return solve_film(dx, dz, eps)[0]


print(f"film thickness {THICKNESS:.0f} nm, solid permittivity {EPS_SOLID}")
print(f"voltage {VOLTAGE} V, frequency {FREQUENCY/1e9:.0f} GHz")

# ---- spanning gap: lower bound attained, conduction stopped ----
print("Spanning gap: opening nm, permittivity, ratio to solid, conduction ratio")
for w in (10.0, 1.0, 0.1, 0.01):
    value = spanning_film(w, EPS_AIR, EPS_SOLID)[0]
    current = spanning_film(w, 0.0, 1.0)[0]
    assert abs(value / harmonic(w / THICKNESS, EPS_AIR, EPS_SOLID) - 1) < 1e-7
    assert abs(current) < 1e-8
    print(f"  {w:6.2f}  {value:.5f}  {value/EPS_SOLID:.5f}  {abs(current):.5f}")

eps_main, phi, charge, _ = spanning_film(OPENING, EPS_AIR, EPS_SOLID)
f_main = OPENING / THICKNESS
gap_field = VOLTAGE * (phi[20, 0] - phi[21, 0]) / (OPENING / 2)      # V/nm
solid_field = VOLTAGE * (phi[5, 0] - phi[6, 0]) / ((THICKNESS - OPENING) / 40)
assert abs(gap_field / solid_field / (EPS_SOLID / EPS_AIR) - 1) < 1e-6
phi_ins = spanning_film(OPENING, 0.0, 1.0)[1]
drop_ins = VOLTAGE * (phi_ins[19, 0] - phi_ins[22, 0])
assert abs(drop_ins - VOLTAGE) < 1e-6
print(f"1 nm gap: upper bound on relative drop f(k-1) = {f_main*(EPS_SOLID/EPS_AIR-1):.4f}")
print(f"  actual relative drop = {1-eps_main/EPS_SOLID:.4f}")
print(f"  field in solid = {10*solid_field:.4f} MV/cm")
print(f"  field in air gap = {10*gap_field:.4f} MV/cm")
print(f"  voltage on air gap = {gap_field*OPENING:.4f} V")
print(f"  voltage on perfectly insulating gap = {drop_ins:.4f} V")

# ---- crack along the field: upper bound attained ----
eps_column = np.full((10, 2), EPS_SOLID)
eps_column[:, 0] = EPS_AIR
along = solve_film(np.array([1.0, 99.0]), np.full(10, 10.0), eps_column)[0]
assert abs(along - (EPS_SOLID - 0.01 * (EPS_SOLID - EPS_AIR))) < 1e-8
print(f"1% air in a crack along the field: permittivity = {along:.4f}")

# ---- order of limits and role of contrast ----
print("1 nm spanning gap, ratio to solid for gap permittivity:")
ratios = []
for e in (1.0, 1e-2, 1e-4):
    ratios.append(spanning_film(OPENING, e, EPS_SOLID)[0] / EPS_SOLID)
    assert abs(ratios[-1] * EPS_SOLID / harmonic(f_main, e, EPS_SOLID) - 1) < 1e-6
    print(f"  {e:7.4f}  {ratios[-1]:.5f}")
assert ratios[0] > 0.98 and ratios[-1] < 0.01
high = spanning_film(OPENING, EPS_AIR, 1000.0)[0]
assert abs(high / harmonic(f_main, EPS_AIR, 1000.0) - 1) < 1e-6
print(f"same air gap in a solid of permittivity 1000: {high:.2f}")

# ---- slits that do not span ----
added = 2 * PERIOD / np.pi * np.log(1 / np.cos(np.pi * HALF_LENGTH / PERIOD))
slit_formula = 1 / (1 + added / THICKNESS)
print("Slits over 80% of width: opening nm, air fraction,")
print("  lower bound ratio, permittivity ratio, conduction ratio")
for w in (10.0, 1.0, 0.1, 0.01):
    f = w / THICKNESS * 2 * HALF_LENGTH / PERIOD
    ratio = slit_film(w, EPS_AIR, EPS_SOLID) / EPS_SOLID
    conduction = slit_film(w, 0.0, 1.0)
    low = harmonic(f, EPS_AIR, EPS_SOLID) / EPS_SOLID
    assert low - 1e-8 <= ratio <= 1 - f * (1 - EPS_AIR / EPS_SOLID) + 1e-8
    print(f"  {w:6.2f}  {f:.5f}  {low:.5f}  {ratio:.5f}  {conduction:.4f}")
assert ratio > 0.9998 and conduction < 0.6
# the slit tip gives a first-order grid error, removed by extrapolation; the
# remainder includes the finite distance to the plates (about 0.1%)
extrapolated = 2 * conduction - slit_film(0.01, 0.0, 1.0, cells=50)
assert abs(extrapolated / slit_formula - 1) < 5e-3
# a thin slit of nearly zero permittivity acts like the insulating slit
opaque = slit_film(0.01, 1e-7, 1.0)
assert abs(opaque / conduction - 1) < 5e-3
print(f"  added length of insulating slits (formula) = {added:.2f} nm")
print(f"  conduction ratio: formula {slit_formula:.4f}, grid limit {extrapolated:.4f}")

# ---- random crack networks ----
BLOCKS = 8
is_line = np.array(([False] * 3 + [True]) * BLOCKS)[:-1]
block = np.repeat(np.arange(BLOCKS), 4)[:-1]
rng = np.random.default_rng(7)
patterns = [(rng.random((BLOCKS, BLOCKS)) < 0.4, rng.random((BLOCKS, BLOCKS)) < 0.4)
            for _ in range(10)]
print("10 random crack networks: opening nm, mean air fraction,")
print("  lowest permittivity ratio, highest conduction ratio (coarse grid, several percent too low)")
for w in (1.0, 0.1, 0.01):
    size = np.where(is_line, w, (THICKNESS - (BLOCKS - 1) * w) / (3 * BLOCKS))
    area = np.outer(size, size) / THICKNESS ** 2
    fractions, permittivities, conductions = [], [], []
    for flat, upright in patterns:
        row, col = is_line[:, None], is_line[None, :]
        crack = ((row & col) | (row & ~col & flat[np.ix_(block, block)])
                 | (~row & col & upright[np.ix_(block, block)]))
        eps = np.where(crack, EPS_AIR, EPS_SOLID)
        value, _, q, misfit = solve_film(size, size, eps)
        mean_inverse = np.sum(area / eps)
        assert 1 / mean_inverse - 1e-8 <= value <= np.sum(area * eps) + 1e-8
        # flux misfit equals the slack of the lower bound (in energy units)
        slack = q ** 2 * mean_inverse - q
        assert misfit > 0 and abs(misfit - slack) < 1e-7 * q
        fractions.append(area[crack].sum())
        permittivities.append(value / EPS_SOLID)
        conductions.append(solve_film(size, size, np.where(crack, 0.0, 1.0))[0])
    print(f"  {w:5.2f}  {np.mean(fractions):.5f}  {min(permittivities):.5f}"
          f"  {max(conductions):.4f}")
assert min(permittivities) > 0.998 and max(conductions) < 0.8

# ---- design rule ----
TARGET = 2.5
f_needed = (EPS_SOLID / TARGET - 1) / (EPS_SOLID / EPS_AIR - 1)
assert abs(spanning_film(f_needed * THICKNESS, EPS_AIR, EPS_SOLID)[0] - TARGET) < 1e-6
print(f"least air fraction for permittivity {TARGET}: {f_needed:.4f}")

# ---- neglected effects for the 1 nm spanning gap ----
print("Neglected effects, 1 nm spanning gap:")
IONIZATION = 12.0      # eV, rough value for air molecules
energy_gain = gap_field * OPENING
assert energy_gain < IONIZATION
print(f"  electron energy gain {energy_gain:.4f} eV, ionization about {IONIZATION:.0f} eV")

BARRIER = 4.0          # eV, rough
gap_m = OPENING * 1e-9
decay = np.sqrt(2 * const.m_e * BARRIER * const.e) / const.hbar
quantum = const.e ** 2 / const.h
# sum over transverse wave numbers of the bare tunnelling exponential; the
# prefactor and the image force are left out, and between metallic faces the
# image force can lift the current above the displacement current
integral = quad(lambda s: s * np.exp(-2 * gap_m * decay * (np.sqrt(1 + s * s) - 1)),
                0, 6)[0]
tunnel = quantum / np.pi * decay ** 2 * integral * np.exp(-2 * gap_m * decay)
closed = (quantum / np.pi * np.exp(-2 * gap_m * decay)
          * (decay / (2 * gap_m) + 1 / (4 * gap_m ** 2)))
assert abs(tunnel / closed - 1) < 1e-6
displacement = 2 * np.pi * FREQUENCY * const.epsilon_0 * EPS_AIR / gap_m
assert tunnel < 0.01 * displacement
print(f"  tunnel barrier taken as {BARRIER:.0f} eV (rough), no image force: far too low for metallic faces")
print(f"  bare exponential tunnel/displacement current at 1 GHz = {tunnel/displacement:.1e}")

RESISTIVITY = 1e15     # ohm cm, rough
sigma = 1 / (RESISTIVITY * 1e-2)
solid_m = (THICKNESS - OPENING) * 1e-9


def apparent_permittivity(omega):
    y_solid = (sigma + 1j * omega * const.epsilon_0 * EPS_SOLID) / solid_m
    y_gap = 1j * omega * const.epsilon_0 * EPS_AIR / gap_m
    total = y_solid * y_gap / (y_solid + y_gap)
    return total.imag * THICKNESS * 1e-9 / (omega * const.epsilon_0)


corner = sigma / (const.epsilon_0 * (EPS_SOLID + EPS_AIR * solid_m / gap_m))
static = apparent_permittivity(corner * 1e-5)
fast = apparent_permittivity(2 * np.pi * FREQUENCY)
assert abs(static / (EPS_AIR * THICKNESS / OPENING) - 1) < 1e-6
assert abs(fast / eps_main - 1) < 1e-6
assert abs(apparent_permittivity(corner) / ((static + fast) / 2) - 1) < 1e-6
print(f"  solid resistivity taken as {RESISTIVITY:.0e} ohm cm (rough)")
print(f"  relaxation frequency of film (leakage matters well above it too) about {corner/(2*np.pi):.1e} Hz")
print(f"  apparent permittivity far below that = {static:.1f}")

EPS_WATER = 80.0       # rough bulk value; across a film of about 1 nm it can be near 2, which would lower eps_eff
wet_across = spanning_film(OPENING, EPS_WATER, EPS_SOLID)[0]
eps_column[:, 0] = EPS_WATER
wet_along = solve_film(np.array([1.0, 99.0]), np.full(10, 10.0), eps_column)[0]
assert wet_across > EPS_SOLID and wet_along > wet_across
print(f"  1% water (bulk permittivity {EPS_WATER:.0f}, rough): across {wet_across:.3f},"
      f" along {wet_along:.3f}")
wider = spanning_film(OPENING + 0.3, EPS_AIR, EPS_SOLID)[0]
print(f"  opening 0.3 nm larger: permittivity {wider:.4f}"
      f" instead of {eps_main:.4f}")

print("success")
```

It prints:

```
film thickness 100 nm, solid permittivity 2.7
voltage 1.0 V, frequency 1 GHz
Spanning gap: opening nm, permittivity, ratio to solid, conduction ratio
   10.00  2.30769  0.85470  0.00000
    1.00  2.65487  0.98328  0.00000
    0.10  2.69542  0.99830  0.00000
    0.01  2.69954  0.99983  0.00000
1 nm gap: upper bound on relative drop f(k-1) = 0.0170
  actual relative drop = 0.0167
  field in solid = 0.0983 MV/cm
  field in air gap = 0.2655 MV/cm
  voltage on air gap = 0.0265 V
  voltage on perfectly insulating gap = 1.0000 V
1% air in a crack along the field: permittivity = 2.6830
1 nm spanning gap, ratio to solid for gap permittivity:
   1.0000  0.98328
   0.0100  0.27100
   0.0001  0.00369
same air gap in a solid of permittivity 1000: 90.99
Slits over 80% of width: opening nm, air fraction,
  lower bound ratio, permittivity ratio, conduction ratio
   10.00  0.08000  0.88028  0.89263  0.4574
    1.00  0.00800  0.98658  0.98691  0.5528
    0.10  0.00080  0.99864  0.99865  0.5674
    0.01  0.00008  0.99986  0.99986  0.5691
  added length of insulating slits (formula) = 74.76 nm
  conduction ratio: formula 0.5722, grid limit 0.5726
10 random crack networks: opening nm, mean air fraction,
  lowest permittivity ratio, highest conduction ratio (coarse grid, several percent too low)
   1.00  0.05756  0.92475  0.5759
   0.10  0.00567  0.99197  0.6123
   0.01  0.00057  0.99919  0.6158
least air fraction for permittivity 2.5: 0.0471
Neglected effects, 1 nm spanning gap:
  electron energy gain 0.0265 eV, ionization about 12 eV
  tunnel barrier taken as 4 eV (rough), no image force: far too low for metallic faces
  bare exponential tunnel/displacement current at 1 GHz = 1.5e-03
  solid resistivity taken as 1e+15 ohm cm (rough)
  relaxation frequency of film (leakage matters well above it too) about 1.8e-05 Hz
  apparent permittivity far below that = 100.0
  1% water (bulk permittivity 80, rough): across 2.726, along 3.473
  opening 0.3 nm larger: permittivity 2.6416 instead of 2.6549
success
```
